# The smallest metal-centred cone around two atomic spheres

The space that a ligand takes up around a metal atom is often described by a cone with its apex at the metal nucleus. This problem treats the basic case of two atoms, each represented by a hard sphere.

**Setting.** The metal nucleus M is the origin. Sphere \(i\) (\(i=1,2\)) has radius \(r_i\), and its centre lies at distance \(D_i\) from M in the direction of the unit vector \(m_i\). We assume \(D_i>r_i>0\), so that M lies outside both spheres. The spheres may overlap each other. The angle between \(m_1\) and \(m_2\) is the angular separation \(d\), with \(0\le d\le\pi\).

A cone of half-angle \(\alpha\) about the unit vector \(n\) is the set of all points whose direction from M makes an angle of at most \(\alpha\) with \(n\). Its apex angle is \(\Theta=2\alpha\). We allow \(0<\alpha\le\pi\). For \(\alpha>\pi/2\) the cone is called re-entrant: it fills more than half of space. Relations between angles hold in radians or degrees alike, with \(\pi\) standing for 180°. The derivative of an angle with respect to a length, used in part (f), requires the angle in radians.

## (a) The shadow of one sphere

**Question.** Which rays from M meet a sphere of radius \(r\) centred at \(Dm\)?

**Solution.** Let the ray have unit direction \(u\), at an angle \(\gamma\) from \(m\). Its points are \(su\) with \(s\ge0\), and their squared distance from the centre is

\[
|su-Dm|^2=s^2-2sD\cos\gamma+D^2=(s-D\cos\gamma)^2+D^2\sin^2\gamma .
\]

The ray meets the sphere if the smallest value of this expression over \(s\ge0\) is at most \(r^2\).

If \(\cos\gamma\le0\), the expression grows with \(s\), and its smallest value is \(D^2\), at \(s=0\). This exceeds \(r^2\), so the ray misses. If \(\cos\gamma>0\), the smallest value is \(D^2\sin^2\gamma\), at \(s=D\cos\gamma\). The ray then meets the sphere when \(\sin\gamma\le r/D\). Both cases together give

\[
\gamma\le\beta,\qquad \beta=\arcsin\frac rD,\qquad 0<\beta<\frac{\pi}{2}.
\]

The directions that meet the sphere form a circular cap on the unit sphere, centred at \(m\). This cap is the shadow that the atom would cast if a lamp stood at M, and \(\beta\) is the shadow half-angle. A cone consists of whole rays from M, so it encloses the solid sphere if and only if it contains this cap. From here on only \(\beta_1\), \(\beta_2\) and \(d\) matter.

The condition \(D>r\) is essential. If M lay inside the sphere, every ray would meet it and no cone short of all space could enclose it.

## (b) How far a shadow reaches from a given axis

**Question.** Let the axis \(n\) make an angle \(\theta\) with \(m\). What is the largest angle between \(n\) and a direction in the cap of half-angle \(\beta\) about \(m\)?

**Solution.** Split \(n\) and a direction \(u\) of the cap into parts along and across \(m\):

\[
n=\cos\theta\,m+\sin\theta\,e,\qquad u=\cos\gamma\,m+\sin\gamma\,f,\qquad 0\le\gamma\le\beta,
\]

where \(e\) and \(f\) are unit vectors perpendicular to \(m\). Since \(e\cdot f\ge-1\) and both sines are non-negative,

\[
n\cdot u=\cos\theta\cos\gamma+\sin\theta\sin\gamma\,(e\cdot f)\ \ge\ \cos(\theta+\gamma).
\]

The cosine decreases between 0 and \(\pi\). Hence, if \(\theta+\gamma\le\pi\), the angle between \(n\) and \(u\) is at most \(\theta+\gamma\), and it equals \(\theta+\gamma\) for \(f=-e\), that is, when \(u\) lies beyond \(m\) as seen from \(n\).

If \(\theta+\beta\le\pi\), the largest angle is therefore \(\theta+\beta\), reached at \(\gamma=\beta\). If \(\theta+\beta>\pi\), the choice \(\gamma=\pi-\theta<\beta\), \(f=-e\) gives \(u=-n\), which is at the angle \(\pi\), the largest possible. In one formula,

\[
\text{reach}=\min(\pi,\ \theta+\beta).
\]

The same inequality supplies the triangle rule needed below. If an axis \(n\) makes the angles \(\theta_1\) and \(\theta_2\) with \(m_1\) and \(m_2\), then

\[
d\le\theta_1+\theta_2 .
\]

For \(\theta_1+\theta_2\le\pi\) this is the result above with \(n\) as the middle direction. For a larger sum it holds because \(d\le\pi\).

## (c) Lower bounds on the half-angle

**Question.** Show that no enclosing cone can be narrower than certain limits set by \(\beta_1\), \(\beta_2\) and \(d\).

**Solution.** By part (b), a cone with \(\alpha<\pi\) contains both shadows if and only if

\[
\theta_1+\beta_1\le\alpha,\qquad \theta_2+\beta_2\le\alpha .
\]

Since \(\theta_i\ge0\), each condition separately gives \(\alpha\ge\beta_i\). Adding the two and using the triangle rule gives

\[
2\alpha\ \ge\ \theta_1+\theta_2+\beta_1+\beta_2\ \ge\ d+\beta_1+\beta_2 .
\]

There are thus three lower bounds on the apex angle: \(2\beta_1\), \(2\beta_2\) and \(d+\beta_1+\beta_2\). They also hold for the trivial cone \(\alpha=\pi\), because \(\beta_i<\pi/2\) and \(d\le\pi\) make each of them smaller than \(2\pi\). It remains to find out which of them can be attained.

## (d) Neither shadow inside the other

**Question.** When can the bound \(d+\beta_1+\beta_2\) be attained, and where is the axis?

**Solution.** Equality in the last chain requires \(\theta_1+\beta_1=\alpha\), \(\theta_2+\beta_2=\alpha\) and \(\theta_1+\theta_2=d\). With \(\alpha=(d+\beta_1+\beta_2)/2\), the first two conditions give

\[
\theta_1=\alpha-\beta_1=\frac{d+\beta_2-\beta_1}{2},\qquad
\theta_2=\alpha-\beta_2=\frac{d+\beta_1-\beta_2}{2},
\]

and these do add up to \(d\). Angles cannot be negative, so we need both \(d\ge\beta_1-\beta_2\) and \(d\ge\beta_2-\beta_1\):

\[
d\ge|\beta_1-\beta_2| .
\]

If this holds, the axis that lies on the arc from \(m_1\) to \(m_2\), at the angle \(\theta_1\) from \(m_1\), satisfies all conditions. The bound is attained, and

\[
\Theta=d+\beta_1+\beta_2 .
\]

Each sphere touches the cone, since the reach of each shadow equals \(\alpha\). The axis is nearer to the atom with the larger shadow.

To write the axis as a vector for \(0<d<\pi\), use plane coordinates with \(m_1=(1,0)\), \(m_2=(\cos d,\sin d)\) and \(n=(\cos\theta_1,\sin\theta_1)\), and set \(n=a\,m_1+b\,m_2\). The second component gives \(b=\sin\theta_1/\sin d\). The first gives

\[
a=\cos\theta_1-\frac{\sin\theta_1\cos d}{\sin d}=\frac{\sin(d-\theta_1)}{\sin d}=\frac{\sin\theta_2}{\sin d},
\]

so that

\[
n=\frac{\sin\theta_2\,m_1+\sin\theta_1\,m_2}{\sin d}.
\]

## (e) One shadow inside the other

**Question.** What is the smallest cone if \(d<|\beta_1-\beta_2|\)? Combine both cases in one formula.

**Solution.** Label the spheres so that \(\beta_1>\beta_2\). Then \(d+\beta_2<\beta_1\). By part (b), the shadow of sphere 2 reaches to \(d+\beta_2\) from \(m_1\), which is less than \(\beta_1\), so it lies entirely within shadow 1. The cone with \(n=m_1\) and \(\alpha=\beta_1\) encloses both spheres, and by part (c) no cone can be narrower. Hence \(\Theta=2\beta_1\), and sphere 2 has no influence on the result.

In this case the sum \(d+\beta_1+\beta_2\) is still a valid lower bound, but it is too small to be the answer. It falls short by

\[
2\beta_1-(d+\beta_1+\beta_2)=\beta_1-\beta_2-d>0 .
\]

In the case of part (d), on the other hand, \(d\ge|\beta_1-\beta_2|\) makes the sum at least as large as \(2\beta_1\) and \(2\beta_2\). The answer is therefore the largest of the three lower bounds in either case:

\[
\boxed{\ \Theta=\max\left(2\beta_1,\ 2\beta_2,\ d+\beta_1+\beta_2\right),\qquad \beta_i=\arcsin\frac{r_i}{D_i}\ }
\]

At the border \(d=\beta_1-\beta_2\) the two expressions agree, so \(\Theta\) is continuous. Its slope with respect to \(d\) jumps there from 0 to 1: a hidden atom can move without changing the cone, and once it emerges, the apex angle follows the separation one to one at fixed half-angles.

## (f) Uniqueness, range and limits

**Question.** Is the axis unique? How large can \(\Theta\) become, and what does a re-entrant cone mean?

**Solution.** With containment, \(\alpha=\beta_1\) forces \(\theta_1=0\), so \(n=m_1\) is the only choice. Without containment, the conditions of part (c) and the triangle rule leave only the values of \(\theta_1\) and \(\theta_2\) found in part (d). For \(0<d<\pi\), the two products \(n\cdot m_1\) and \(n\cdot m_2\) fix the part of \(n\) in the plane of \(m_1\) and \(m_2\). That part already has unit length, so nothing is left over for a component out of the plane, and \(n\) is unique. For \(d=0\), absence of containment means \(\beta_1=\beta_2\), and again \(n=m_1\).

For \(d=\pi\) the atoms are on opposite sides of the metal. Every direction then satisfies \(\theta_1+\theta_2=\pi\), and all axes with \(\theta_1=(\pi+\beta_2-\beta_1)/2\) are equally good. They form a circle around the line through the atoms.

Since \(\beta_1+\beta_2<\pi\) and \(d\le\pi\), we always have \(\Theta<2\pi\), so some directions remain free. The directions outside the smallest enclosing cone form a cone about \(-n\) with apex angle \(2\pi-\Theta\). It is the widest cone of free directions, because a wider one would leave a narrower enclosing cone as its complement. For \(\Theta>\pi\) this free cone is the easier one to picture.

Two limits are useful. For very small or distant atoms, \(\beta_i\to0\) and \(\Theta\to d\). For \(r\to D\), differentiating \(\sin\beta=r/D\) at fixed \(D\) gives \(\cos\beta\,d\beta=dr/D\), hence

\[
\frac{d\beta}{dr}=\frac{1}{D\cos\beta}=\frac{1}{\sqrt{D^2-r^2}},
\]

which diverges. At a fixed distance \(D\), the shadow half-angle therefore responds more strongly to the chosen radius the closer the surface of the sphere comes to the metal nucleus.

A ligand with more atoms needs a cone at least as wide as that of any pair of its atoms. A smallest cone of the pair is also a smallest cone of the whole ligand only if all other spheres lie inside it. For two opposite atoms, which have many smallest cones, this can hold for some of them and fail for others.

## (g) Numbers without containment

**Question.** Find the cone for \(d=60°\), \(\beta_1=50°\), \(\beta_2=30°\). Then treat a bent SnBr\(_2\) molecule with Sn–Br distance 0.250 nm, Br radius 0.185 nm and Br–Sn–Br angle 100°. How firm is the second result?

**Solution.** In the first case \(|\beta_1-\beta_2|=20°<d\), so \(\Theta=60°+50°+30°=140°\). The axis lies at \(\theta_1=(60°+30°-50°)/2=20°\) from the first atom and 40° from the second. Both shadows reach to the same angle: \(20°+50°=40°+30°=70°\).

This can be tested without the shadow formula, by sampling points on both sphere surfaces and searching over all axes for the narrowest cone that holds them. The search gives 139.99°. For eight further pairs, with separations from 15° to 180° and half-angles from 10° to 65°, containment included, the apex angles from search and formula differ by at most 0.042°.

For SnBr\(_2\),

\[
\beta=\arcsin\frac{0.185}{0.250}=47.73°,\qquad
\Theta=100°+2\times47.73°=195.46°\ (3.411\ \text{rad}).
\]

The search also gives 195.46°. Equal half-angles put the axis on the bisector. The cone is re-entrant, with half-angle 97.73°, and the free cone on the open side of tin has an apex angle of \(360°-195.46°=164.54°\).

Moving the axis by 10° towards one bromine raises the required half-angle by the full 10°, to 107.73°, because the other bromine is now 10° further away. Moving it by 10° out of the molecular plane changes both angles \(\theta_i\) from 50° to \(\arccos(\cos10°\cos50°)=50.73°\), and the half-angle rises only to 98.46°.

The inputs are rough typical values for an isolated molecule, so the decimals above serve to check the arithmetic. The largest uncertainty examined here is the radius, since a real atom has no sharp surface. With the other inputs fixed, a radius smaller or larger by 0.020 nm gives 182.6° or 210.2°. Lengthening both bonds by 0.005 nm gives 193.0°.

Thermal bending also matters. For a harmonic bend with energy \(\tfrac12k\delta^2\), where \(\delta\) is the deviation of the bond angle, classical equipartition gives \(\tfrac12k\langle\delta^2\rangle=\tfrac12k_{\rm B}T\). With a rough stiffness \(k=3.0\) eV/rad\(^2\) and \(k_{\rm B}T=0.0345\) eV at 400 K,

\[
\sqrt{\langle\delta^2\rangle}=\sqrt{\frac{0.0345}{3.0}}\ \text{rad}=6.1° .
\]

At fixed bond lengths \(\Theta\) changes one to one with the bond angle, so its spread is also 6.1°. The stiffness is an assumed value and probably on the low side. Hartree–Fock and MP2 calculations with small basis sets give about 4.5 to 5.1 eV/rad\(^2\), depending on method and basis, and with 5.0 eV/rad\(^2\) the spread would be 4.8°. In such calculations, thermal stretching of the bonds adds about 0.4° to the spread of \(\Theta\). A reasonable statement is that the apex angle is about 195°, uncertain by some 15° through the radius alone. The re-entrant character is not secure: the smaller radius together with one thermal spread inwards gives \(182.6°-6.1°=176.5°\), or \(182.6°-4.8°=177.8°\) with the stiffer bend.

The numbers above are for an isolated SnBr\(_2\) molecule, as in a dilute vapour. A further neighbour of tin leaves the cone unchanged if its sphere lies inside it, and otherwise has to be included. In solid SnBr\(_2\), bromine atoms bridge between tin atoms, and two spheres no longer describe the surroundings of tin. The free cone is also purely geometric. It ignores the lone pair of tin(II) and the size of an approaching molecule, so it doesn't by itself predict a reaction rate.

## (h) Numbers with containment: a metal carbonyl

**Question.** A linear M–C–O unit has the rough distances M–C 0.200 nm and C–O 0.115 nm, with sphere radii 0.170 nm for C and 0.150 nm for O. Find its cone. How far must the unit bend at carbon before oxygen matters?

**Solution.** The oxygen nucleus is \(0.200+0.115=0.315\) nm from the metal, so

\[
\beta_{\rm C}=\arcsin\frac{0.170}{0.200}=58.21°,\qquad
\beta_{\rm O}=\arcsin\frac{0.150}{0.315}=28.44° .
\]

With \(d=0\), the shadow of carbon contains that of oxygen, and \(\Theta=2\times58.21°=116.42°\). The search over axes gives 116.39°. The sum \(d+\beta_{\rm C}+\beta_{\rm O}=86.65°\) is too small by about 30°: a cone that narrow could not even hold the carbon sphere.

Now bend the unit by an angle \(\varphi\) from linear, with both bond lengths \(a=0.200\) nm and \(l=0.115\) nm fixed. With the M–C direction as the \(x\) axis, oxygen is at \(x=a+l\cos\varphi\), \(y=l\sin\varphi\), so that

\[
\tan d=\frac{l\sin\varphi}{a+l\cos\varphi},\qquad
D_{\rm O}^2=a^2+l^2+2al\cos\varphi .
\]

Between 0 and 90°, \(D_{\rm O}\) falls as \(\varphi\) grows, so \(\beta_{\rm O}\) rises. The separation rises too, because

\[
\frac{dd}{d\varphi}=\frac{x\,y'-y\,x'}{x^2+y^2}=\frac{l^2+al\cos\varphi}{D_{\rm O}^2}>0 ,
\]

where the prime denotes the derivative with respect to \(\varphi\). The condition for emergence, \(d+\beta_{\rm O}=\beta_{\rm C}\), can therefore be met at most once in this range. Solved numerically, it gives \(\varphi=68.2°\), where \(d=23.8°\) and \(\beta_{\rm O}=34.5°\); their sum is \(\beta_{\rm C}\) within rounding. Most of the rise in \(d+\beta_{\rm O}\) comes from oxygen swinging aside, which adds 23.8°. Its approach to the metal widens its shadow and adds the remaining 6° or so.

Terminal carbonyls are usually close to linear, far from this threshold, so for these inputs the cone is set by carbon alone. Its radius then matters greatly. With the M–C distance fixed, a carbon radius smaller or larger by 0.020 nm gives 97.2° or 143.6°. The upward change is the larger one, as expected from the growth of \(d\beta/dr\) when \(r\) approaches \(D\). The distance matters as well: with the carbon radius kept at 0.170 nm, shortening M–C from 0.200 to 0.190 nm widens the cone from 116.4° to about 127°. A cone angle for a carbonyl should therefore be quoted together with the radius and the metal–carbon distance used.

## Values computed for the example and the checks

```
GENERAL TESTS
number of sphere pairs searched: 8
largest apex difference, search vs formula: 0.042 deg
ROUND ANGLES
separation: 60.0 deg
shadow half-angle 1: 50.0 deg
shadow half-angle 2: 30.0 deg
axis from direction 1: 20.0 deg
axis from direction 2: 40.0 deg
apex angle, formula: 140.0 deg
apex angle, search: 139.99 deg
BENT SnBr2 (rough inputs)
Sn-Br distance: 0.250 nm
Br sphere radius: 0.185 nm
Br-Sn-Br angle: 100.0 deg
Br shadow half-angle: 47.73 deg
cone half-angle: 97.73 deg
apex angle, formula: 195.46 deg
apex angle, formula: 3.411 rad
apex angle, search: 195.46 deg
apex angle of the open cone: 164.54 deg
axis displacement tried: 10.0 deg
half-angle, axis moved in plane: 107.73 deg
half-angle, axis moved out of plane: 98.46 deg
radius change tried: 0.020 nm
apex, smaller Br radius: 182.60 deg
apex, larger Br radius: 210.17 deg
bond change tried: 0.005 nm
apex, longer bonds: 193.02 deg
temperature: 400 K
bending stiffness (rough): 3.0 eV/rad^2
thermal energy kT: 0.0345 eV
thermal rms spread of angle and apex: 6.1 deg
LINEAR METAL CARBONYL (rough inputs)
M-C distance: 0.200 nm
C-O distance: 0.115 nm
C sphere radius: 0.170 nm
O sphere radius: 0.150 nm
C shadow half-angle: 58.21 deg
O shadow half-angle: 28.44 deg
apex angle, formula: 116.42 deg
apex angle, search: 116.39 deg
unconditional sum (wrong here): 86.65 deg
apex, C radius smaller by 0.02 nm: 97.18 deg
apex, C radius larger by 0.02 nm: 143.61 deg
bend from linear at which O emerges: 68.2 deg
C-M-O separation at that bend: 23.8 deg
O shadow half-angle at that bend: 34.5 deg
```
